**Isotropic edge mass and fourth-order warping of a (001) silicon hole subband**

The program studies E = E0 + A k² + (B + D cos4θ) k⁴, where E is the doublet-mean hole energy, k the in-plane wavevector and θ its angle from [100]. It asserts that A is the same in five directions for the two lowest film subbands, while the bulk heavy-hole mass depends on direction. Closed four-band formulas for A and D are checked against diagonalization at two thicknesses, and the six-band D against a perturbation sum. For a 5 nm film with rough silicon parameters the output gives an edge mass of 0.312 m0 and D = 320 meV nm⁴. In a field of 0.5 MV/cm, the program asserts that the anisotropy of the spin splitting grows as k³ and that of the mean energy as k⁴. Assumed X–Y mixing of equal sign at both faces makes the [110] and [1−10] masses differ, and mixing of opposite sign leaves them equal. The output also shows that the isotropic mass fails at the thermal wavevector for 300 K.

## Program and output

```python
"""Result under test: a (001) hole subband that is isolated at k=0 (apart from
its Kramers partner) has the doublet-mean energy
    E = E0 + A k^2 + (B + D cos 4theta) k^4 + ... ,  A independent of theta,
although the bulk valence band is warped already at order k^2.
Symbols: k, theta = in-plane wavevector and its angle from [100];
g1, g2, g3 = Luttinger parameters; so = spin-orbit splitting; L = thickness;
C = hbar^2/(2 m0). Hole energies are positive. Units: meV and nm.
S denotes heavy-light coupling linear in k, R the one quadratic in k.
"""
import numpy as np
from scipy import constants as sc

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e21        # meV nm^2
G1, G2, G3, SO = 4.3, 0.34, 1.45, 44.0             # silicon, rough typical
L = 5.0
FIELD = 50.0                                      # meV/nm for a hole
D45 = np.pi / 4


def envelope(length, count=20):
    """Matrices of 1, kz, kz^2 between hard-wall sine states, by quadrature."""
    x, w = np.polynomial.legendre.leggauss(140)
    z, w = length * (x + 1) / 2, w * length / 2
    q = np.arange(1, count + 1) * np.pi / length
    f = np.sqrt(2 / length) * np.sin(np.outer(z, q))
    df = np.sqrt(2 / length) * np.cos(np.outer(z, q)) * q
    return dict(one=np.eye(count), kz=-1j * f.T @ (w[:, None] * df),
                kz2=df.T @ (w[:, None] * df),
                fun=lambda g: f.T @ ((w * g(z))[:, None] * f))


def unit(i, j):
    m = np.zeros((3, 3))
    m[i, j] = m[j, i] = 1
    return m


PAULI = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.diag([1.0 + 0j, -1])]


def six_band(env, g1, g2, g3, so, potential=None, face=None):
    """Coefficients of 1, kx, ky, kx^2, ky^2, kx ky in the orbital X,Y,Z basis."""
    def full(orbital, matrix):
        return np.kron(np.kron(orbital, np.eye(2)), matrix)
    a, b, n = g1 + 4 * g2, g1 - 2 * g2, 6 * g3
    ls = np.zeros((6, 6), complex)
    for i in range(3):
        ang = np.zeros((3, 3), complex)
        j, k = (i + 1) % 3, (i + 2) % 3
        ang[j, k], ang[k, j] = -1j, 1j
        ls += np.kron(ang, PAULI[i])
    one = env["one"]
    h0 = C * full(np.diag([b, b, a]), env["kz2"])
    h0 = h0 + np.kron(so / 3 * (np.eye(6) - ls), one)
    if potential is not None:
        h0 = h0 + full(np.eye(3), potential)
    if face is not None:
        h0 = h0 + full(unit(0, 1), face)
    return (h0, C * n * full(unit(0, 2), env["kz"]),
            C * n * full(unit(1, 2), env["kz"]),
            C * full(np.diag([a, b, b]), one),
            C * full(np.diag([b, a, b]), one), C * n * full(unit(0, 1), one))


def four_band(env, g1, g2, g3):
    """The same coefficients built from spin-3/2 matrices."""
    m = np.array([1.5, 0.5, -0.5, -1.5])
    up = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1)
    jx, jy, jz = (up + up.T) / 2, (up - up.T) / 2j, np.diag(m)
    base = (g1 + 2.5 * g2) * np.eye(4)

    def square(j):
        return C * (base - 2 * g2 * j @ j)

    def cross(p, q):
        return -2 * g3 * C * (p @ q + q @ p)
    one = env["one"]
    return (np.kron(square(jz), env["kz2"]), np.kron(cross(jx, jz), env["kz"]),
            np.kron(cross(jy, jz), env["kz"]), np.kron(square(jx), one),
            np.kron(square(jy), one), np.kron(cross(jx, jy), one))


def levels(t, k, theta):
    x, y = k * np.cos(theta), k * np.sin(theta)
    return np.linalg.eigvalsh(t[0] + x * t[1] + y * t[2] + x * x * t[3]
                              + y * y * t[4] + x * y * t[5])


def mean(t, k, theta, band=0):
    return levels(t, k, theta)[2 * band:2 * band + 2].mean()


def curvature(t, theta, band=0, h=0.01):
    e0 = mean(t, 0, 0, band)
    return (16 * (mean(t, h, theta, band) - e0)
            - (mean(t, 2 * h, theta, band) - e0)) / (12 * h * h)


def warping(t, k=0.04):
    """cos(4 theta) coefficient of k^4, extrapolated to k=0."""
    def raw(q):
        return (mean(t, q, 0) - mean(t, q, D45)) / (2 * q**4)
    return (4 * raw(k / 2) - raw(k)) / 3


def show(label, value, unit_name="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


# Bulk: warped at second order
point = dict(one=np.eye(1), kz=np.zeros((1, 1)), kz2=np.zeros((1, 1)))
bulk = six_band(point, G1, G2, G3, SO)
b100, b110 = [mean(bulk, 1e-3, t) / 1e-6 for t in (0, D45)]
assert abs(b100 / C - (G1 - 2 * G2)) < 1e-3
assert abs(b110 / C - (G1 - np.sqrt(G2**2 + 3 * G3**2))) < 1e-3

# Four-band closed formulas against diagonalization, two thicknesses
m = np.arange(2, 2000, 2.0)
series = np.sum(m**2 / ((m**2 - 1)**2 * ((G1 + 2*G2) * m**2 - (G1 - 2*G2))))
a4 = C * (G1 + G2 - 192 * G3**2 / np.pi**2 * series)
for length in (L, 3.5):
    t4 = four_band(envelope(length), G1, G2, G3)
    d4 = 3 * C * (G3**2 - G2**2) * length**2 / (8 * np.pi**2 * G2)
    assert abs(curvature(t4, 0.3) / a4 - 1) < 3e-4
    assert abs(warping(t4) / d4 - 1) < 3e-3
    e4 = levels(t4, 0, 0)
    assert abs((e4[2] - e4[0]) / (4 * C * G2 * (np.pi/length)**2) - 1) < 1e-8
d4 = 3 * C * (G3**2 - G2**2) * L**2 / (8 * np.pi**2 * G2)
gap4 = 4 * C * G2 * (np.pi / L)**2

# Six-band model becomes the four-band one at very large spin-orbit splitting
env = envelope(L)
t4 = four_band(env, G1, G2, G3)
limit = six_band(env, G1, G2, G3, 1e7)
assert np.max(abs(levels(limit, 0.3, 0.4)[:6] - levels(t4, 0.3, 0.4)[:6])) < 5e-3

# Silicon film: isotropic curvature of the two lowest subbands
film = six_band(env, G1, G2, G3, SO)
angles = (0, 0.2, np.pi / 8, D45, 2.0)
curves = [np.array([curvature(film, t, b) for t in angles]) for b in (0, 1)]
for c in curves:
    assert np.ptp(c) / C < 1e-4
A = curves[0][0]
bigger = six_band(envelope(L, 28), G1, G2, G3, SO)
assert abs(curvature(bigger, 0) / A - 1) < 1e-3
e_film = levels(film, 0, 0)
D = warping(film)


def film_aniso(k):
    return mean(film, k, 0) - mean(film, k, D45)


power_film = np.log2(film_aniso(0.03) / film_aniso(0.015))
assert abs(power_film - 4) < 0.05

# Perturbation sum for D: direct second-order part and third-order part
e, vec = np.linalg.eigh(film[0])
P, Q = vec[:, :2], vec[:, 2:]
G = (Q / (e[0] - e[2:])) @ Q.conj().T
tau = np.kron(np.diag([1.0, -1, 0]), np.eye(2 * len(env["one"])))
V = 1.5 * C * (G2 + G3) * tau
W = 1.5 * C * (G2 - G3) * tau
H1 = film[1]


def expect(op):
    return np.trace(P.conj().T @ op @ P).real / 2


direct = 2 * expect(V @ G @ W)
third = expect(W @ G @ H1 @ G @ H1 + H1 @ G @ W @ G @ H1 + H1 @ G @ H1 @ G @ W)
assert abs((direct + third) / D - 1) < 5e-3
axial = six_band(env, G1, G3, G3, SO)
assert abs(warping(axial)) < 1e-3 * abs(D)

# Asymmetric layer: cubic branch splitting, quartic mean anisotropy
ramp = env["fun"](lambda z: z)
layer = six_band(env, G1, G2, G3, SO, potential=FIELD * ramp)


def split(k, theta):
    q = levels(layer, k, theta)
    return q[1] - q[0]


def split_aniso(k):
    return abs(split(k, D45) - split(k, 0))


def mean_aniso(k):
    return abs(mean(layer, k, D45) - mean(layer, k, 0))


power_split = np.log2(split_aniso(0.03) / split_aniso(0.015))
power_mean = np.log2(mean_aniso(0.03) / mean_aniso(0.015))
assert abs(power_split - 3) < 0.05 and abs(power_mean - 4) < 0.05
c_layer = np.array([curvature(layer, t) for t in angles])
assert np.ptp(c_layer) / C < 1e-4
e_layer = levels(layer, 0, 0)

# Faces of lower symmetry: X-Y mixing of equal or opposite sign at the two walls
FACE, DEPTH = 20.0, 0.5
face_mass = {}
for name, sign in (("equal", 1), ("opposite", -1)):
    mix = env["fun"](lambda z: FACE * (np.exp(-z / DEPTH)
                                       + sign * np.exp(-(L - z) / DEPTH)))
    tf = six_band(env, G1, G2, G3, SO, face=mix)
    face_mass[name] = [C / curvature(tf, t) for t in (D45, 3 * D45)]
assert abs(face_mass["equal"][0] / face_mass["equal"][1] - 1) > 0.01
assert abs(face_mass["opposite"][0] / face_mass["opposite"][1] - 1) < 1e-4

# Rough scales for neglected effects. The widened box applies the X,Y penetration
# to every orbital; Z penetrates further, so the box doesn't give the real mass shift.
kT = sc.k * 300 / sc.e * 1e3
k_thermal = np.sqrt(kT / A)
density = 0.01                                    # nm^-2, that is 1e12 cm^-2
fermi = kT * np.log(np.expm1(2 * np.pi * density * A / kT))
barrier, m_ox, t_ox = 4500.0, 0.4, 2.0            # oxide, rough typical
kappa = np.sqrt(m_ox * (barrier - e_film[0]) / C)
leak = m_ox * (G1 - 2 * G2) / kappa
wide = six_band(envelope(L + 2 * leak), G1, G2, G3, SO)
drop = sc.e * density * 1e18 / (2 * 11.7 * sc.epsilon_0) * 1e-6
screened = six_band(env, G1, G2, G3, SO, potential=(FIELD - drop) * ramp)

print(f"Inputs: g1={G1}, g2={G2}, g3={G3}, spin-orbit={SO} meV, L={L} nm")
show("hbar^2/(2 m0)", C, "meV nm^2", 5)
show("Bulk heavy-hole mass [100]", C / b100, "m0")
show("Bulk heavy-hole mass [110]", C / b110, "m0")
show("Four-band heavy-light gap", gap4, "meV")
show("Four-band sum over even m", series)
show("Four-band subband mass", C / a4, "m0")
show("Four-band D", d4, "meV nm^4")
show("Six-band first subband edge", e_film[0], "meV")
show("Six-band gap to second subband", e_film[2] - e_film[0], "meV")
show("First-subband A", A, "meV nm^2", 5)
show("First-subband mass", C / A, "m0")
show("Spread of A over five angles / A", np.ptp(curves[0]) / A, "", 2)
show("Second-subband signed mass", C / curves[1][0], "m0")
show("Six-band D from diagonalization", D, "meV nm^4")
show("D, direct second-order part", direct, "meV nm^4")
show("D, third-order part", third, "meV nm^4")
show("Measured power of k, film anisotropy", power_film)
for k in (0.05, 0.1, 0.2, 0.4, 0.8):
    m1, m2 = [C * k * k / (mean(film, k, t) - e_film[0]) for t in (0, D45)]
    ratio = film_aniso(k) / (2 * D * k**4)
    print(f"k={k} 1/nm: apparent mass [100] {m1:.4f}, [110] {m2:.4f} m0;"
          f" anisotropy/quartic law {ratio:.3f}")
show("Field in asymmetric layer", FIELD / 100, "MV/cm")
show("Layer gap to second subband", e_layer[2] - e_layer[0], "meV")
show("Layer mean mass", C / c_layer[0], "m0")
show("Layer D of mean energy", warping(layer), "meV nm^4")
show("Power of k, splitting anisotropy", power_split)
show("Power of k, mean anisotropy", power_mean)
show("Splitting/k^3 [100] at k=0.015", split(0.015, 0) / 0.015**3, "meV nm^3")
show("Splitting/k^3 [110] at k=0.015", split(0.015, D45) / 0.015**3, "meV nm^3")
print(f"Face mixing assumed: {FACE} meV, depth {DEPTH} nm")
for name, (p, q) in face_mass.items():
    print(f"Mass [110], [1-10], {name}-sign faces: {p:.4f}, {q:.4f} m0")
show("Thermal energy at 300 K", kT, "meV")
show("Thermal wavevector sqrt(kT/A)", k_thermal, "1/nm")
mt = [C * k_thermal**2 / (mean(film, k_thermal, t) - e_film[0]) for t in (0, D45)]
print(f"Apparent mass there, [100], [110]: {mt[0]:.4f}, {mt[1]:.4f} m0")
show("Boltzmann factor of second subband", np.exp(-(e_film[2]-e_film[0])/kT))
show("Fermi level from edge at 1e12 cm^-2, parabolic", fermi, "meV")
print(f"Oxide assumed: barrier {barrier/1e3} eV, mass {m_ox} m0, {t_ox} nm")
show("X,Y wall penetration per side", leak, "nm", 3)
show("Mass in box widened by X,Y penetration", C / curvature(wide, 0), "m0")
show("D in box widened by X,Y penetration", warping(wide), "meV nm^4")
show("Oxide tunnelling factor", np.exp(-2 * kappa * t_ox), "", 2)
show("Oxide field (permittivities 11.7, 3.9)", FIELD / 100 * 11.7 / 3.9, "MV/cm")
show("Mean field reduction by 1e12 cm^-2 holes", drop / 100, "MV/cm", 3)
show("Layer mass at reduced field", C / curvature(screened, 0), "m0")
show("Edge energy / 3.4 eV (rough direct gap)", e_film[0] / 3400, "", 2)
print("tests ok")
```

Printed output:

```
Inputs: g1=4.3, g2=0.34, g3=1.45, spin-orbit=44.0 meV, L=5.0 nm
hbar^2/(2 m0): 38.1 meV nm^2
Bulk heavy-hole mass [100]: 0.2762 m0
Bulk heavy-hole mass [110]: 0.5664 m0
Four-band heavy-light gap: 20.46 meV
Four-band sum over even m: 0.02847
Four-band subband mass: 0.2877 m0
Four-band D: 211.5 meV nm^4
Six-band first subband edge: 54.45 meV
Six-band gap to second subband: 15.11 meV
First-subband A: 122.01 meV nm^2
First-subband mass: 0.3123 m0
Spread of A over five angles / A: 1.8e-07
Second-subband signed mass: 0.572 m0
Six-band D from diagonalization: 320.5 meV nm^4
D, direct second-order part: 653.9 meV nm^4
D, third-order part: -333.5 meV nm^4
Measured power of k, film anisotropy: 4.001
k=0.05 1/nm: apparent mass [100] 0.3125, [110] 0.3167 m0; anisotropy/quartic law 1.002
k=0.1 1/nm: apparent mass [100] 0.3133, [110] 0.3308 m0; anisotropy/quartic law 1.005
k=0.2 1/nm: apparent mass [100] 0.3167, [110] 0.4000 m0; anisotropy/quartic law 0.978
k=0.4 1/nm: apparent mass [100] 0.3374, [110] 0.7614 m0; anisotropy/quartic law 0.613
k=0.8 1/nm: apparent mass [100] 0.8684, [110] 1.4878 m0; anisotropy/quartic law 0.045
Field in asymmetric layer: 0.5 MV/cm
Layer gap to second subband: 16.41 meV
Layer mean mass: 0.3228 m0
Layer D of mean energy: 277 meV nm^4
Power of k, splitting anisotropy: 2.997
Power of k, mean anisotropy: 4
Splitting/k^3 [100] at k=0.015: 8.289 meV nm^3
Splitting/k^3 [110] at k=0.015: 91.54 meV nm^3
Face mixing assumed: 20.0 meV, depth 0.5 nm
Mass [110], [1-10], equal-sign faces: 0.3507, 0.2815 m0
Mass [110], [1-10], opposite-sign faces: 0.3123, 0.3123 m0
Thermal energy at 300 K: 25.85 meV
Thermal wavevector sqrt(kT/A): 0.4603 1/nm
Apparent mass there, [100], [110]: 0.3702, 0.9034 m0
Boltzmann factor of second subband: 0.5574
Fermi level from edge at 1e12 cm^-2, parabolic: -27.5 meV
Oxide assumed: barrier 4.5 eV, mass 0.4 m0, 2.0 nm
X,Y wall penetration per side: 0.212 nm
Mass in box widened by X,Y penetration: 0.3114 m0
D in box widened by X,Y penetration: 345.7 meV nm^4
Oxide tunnelling factor: 1.4e-12
Oxide field (permittivities 11.7, 3.9): 1.5 MV/cm
Mean field reduction by 1e12 cm^-2 holes: 0.0773 MV/cm
Layer mass at reduced field: 0.3203 m0
Edge energy / 3.4 eV (rough direct gap): 0.016
tests ok
```
